# Piezoelectric stiffening of [100] and [110] waves in GaAs: test program

```python
"""
Piezoelectric stiffening of plane waves in an insulating zincblende crystal.
Result under test: rho v^2 = c + (e14^2/eps) G^2 for a pure mode, with
    G = 2 (n2 n3 u1 + n3 n1 u2 + n1 n2 u3),
n = unit propagation direction, u = unit displacement polarization (cube axes),
c = elastic stiffness of the mode at constant electric field,
e14 = piezoelectric stress constant, eps = permittivity at constant strain.
G = 0 for every [100] wave; G = 1 for propagation [110], displacement [001].
The parameters describe a model crystal with round values. SI units inside.
"""
import itertools
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, mu_0

rho, c11, c12, c44 = 5000.0, 120e9, 50e9, 60e9
e14, eps_r = 0.2, 10.0
eps = eps_r * epsilon_0
wavelength, amplitude = 1e-6, 1e-12
I3 = np.eye(3)
rng = np.random.default_rng(4)


def unit(*components):
    vector = np.array(components, dtype=float)
    return vector / np.linalg.norm(vector)


# --- Piezoelectric tensor from symmetry: average over the 24 operations ---
operations = []
for order in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            operations.append(np.diag(signs) @ I3[list(order)])
assert len(operations) == 24
trial = rng.normal(size=(3, 3, 3))
trial = trial + trial.transpose(0, 2, 1)
average = sum(np.einsum('ia,jb,kc,abc->ijk', R, R, R, trial)
              for R in operations) / 24
assert abs(average[0, 1, 2]) > 1e-3
shape = average / average[0, 1, 2]
for i, j, k in itertools.product(range(3), repeat=3):
    expected = 1.0 if len({i, j, k}) == 3 else 0.0
    assert abs(shape[i, j, k] - expected) < 1e-10
shape = np.rint(shape)
e_tensor = e14 * shape

# --- Bound charge of a sine wave by symbolic differentiation ---
r = sp.symbols('x y z', real=True)
ns = sp.symbols('n1:4', real=True)
us = sp.symbols('u1:4', real=True)
ks, es = sp.symbols('k e', positive=True)
phase = ks * sum(a * b for a, b in zip(ns, r))
disp = [a * sp.sin(phase) for a in us]
charge = 0
for i, j, k in itertools.product(range(3), repeat=3):
    if shape[i, j, k]:
        strain_jk = (sp.diff(disp[k], r[j]) + sp.diff(disp[j], r[k])) / 2
        charge -= es * int(shape[i, j, k]) * sp.diff(strain_jk, r[i])
G_sym = 2 * (ns[1]*ns[2]*us[0] + ns[2]*ns[0]*us[1] + ns[0]*ns[1]*us[2])
assert sp.expand(charge - es * ks**2 * G_sym * sp.sin(phase)) == 0

# --- Periodic displacement-potential problem, one wavelength = 2 pi ---
c_tensor = np.zeros((3, 3, 3, 3))
for i, j, k, l in itertools.product(range(3), repeat=4):
    c_tensor[i, j, k, l] = (c12 * I3[i, j] * I3[k, l]
                            + c44 * (I3[i, k]*I3[j, l] + I3[i, l]*I3[j, k])
                            + (c11 - c12 - 2*c44) * (i == j == k == l))
N = 9
s = 2 * np.pi * np.arange(N) / N
wave_numbers = np.fft.fftfreq(N, 1 / N)
derivative = np.fft.ifft(1j * wave_numbers[:, None]
                         * np.fft.fft(np.eye(N), axis=0), axis=0).real


def coupled_problem(n):
    """Elastic, coupling and dielectric matrices for fields varying along n."""
    grad = np.array([n[i] * derivative for i in range(3)])
    strain = np.zeros((3, 3, N, 3 * N))
    for j, k in itertools.product(range(3), repeat=2):
        strain[j, k] = 0.5 * (np.kron(I3[k:k+1], grad[j])
                              + np.kron(I3[j:j+1], grad[k]))
    elastic = np.einsum('ijkl,ijap,klaq->pq', c_tensor, strain, strain,
                        optimize=True)
    coupling = np.einsum('ijk,jkap,iab->pb', e_tensor, strain, grad,
                         optimize=True)
    dielectric = eps * np.einsum('iab,iac->bc', grad, grad)
    return elastic, coupling, dielectric


def solve_wave(n, u, pure=True):
    """Stiffness without and with the field, potential, electric share."""
    elastic, coupling, dielectric = coupled_problem(n)
    w = np.kron(u, np.cos(s))
    potential = np.linalg.pinv(dielectric, rcond=1e-10) @ (coupling.T @ w)
    force = elastic @ w + coupling @ potential
    norm = w @ w
    bare, total = w @ elastic @ w / norm, w @ force / norm
    if pure:
        assert np.linalg.norm(force - total * w) < 1e-9 * np.linalg.norm(force)
    share = potential @ dielectric @ potential / (w @ force)
    return bare, total, potential, share


stiffening = e14**2 / eps
K2 = stiffening / c44
x, y, z = I3
d110, d1m10, d111 = unit(1, 1, 0), unit(1, -1, 0), unit(1, 1, 1)
predictions = [
    (x, x, c11), (x, y, c44), (x, z, c44),
    (d110, d110, (c11 + c12 + 2*c44) / 2),
    (d110, d1m10, (c11 - c12) / 2),
    (d110, z, c44 + stiffening),
    (d111, d111, (c11 + 2*c12 + 4*c44) / 3 + 4 * stiffening / 3),
    (d111, d1m10, (c11 - c12 + c44) / 3),
]
for n, u, expected in predictions:
    assert abs(solve_wave(n, u)[1] / expected - 1) < 1e-10

# General directions: the added quadratic form is (e14^2/eps) (g.u)^2
for _ in range(6):
    n, u = unit(*rng.normal(size=3)), unit(*rng.normal(size=3))
    g = 2 * np.array([n[1]*n[2], n[2]*n[0], n[0]*n[1]])
    bare, total, _, _ = solve_wave(n, u, pure=False)
    assert abs(total - bare - stiffening * (g @ u)**2) < 1e-10 * c44

# Rotation of the wave vector in the (001) plane, displacement along [001]
angle_shifts = []
for degrees in (0.0, 15.0, 30.0, 45.0):
    theta = np.radians(degrees)
    n = np.array([np.cos(theta), np.sin(theta), 0.0])
    bare, total, _, _ = solve_wave(n, z)
    assert abs(bare / c44 - 1) < 1e-10
    assert abs(total - c44 - stiffening*np.sin(2*theta)**2) < 1e-10 * c44
    angle_shifts.append((degrees, total - bare))

# Potential and electric energy share of the stiffened wave
_, c_100, potential_100, _ = solve_wave(x, z)
_, c_110, potential_110, share = solve_wave(d110, z)
assert np.allclose(potential_110, e14 / eps * np.cos(s), rtol=1e-9,
                   atol=1e-9 * e14 / eps)
assert np.max(np.abs(potential_100)) < 1e-9 * e14 / eps
assert abs(share - K2 / (1 + K2)) < 1e-10

# --- Same shear and same |P|, different direction of P ---
k_wave = 2 * np.pi / wavelength


def shear_and_polarization(n, u):
    S = 0.5 * k_wave * amplitude * (np.outer(n, u) + np.outer(u, n))
    shear = 2 * np.sqrt(S[0, 1]**2 + S[1, 2]**2 + S[0, 2]**2)
    return shear, np.einsum('ijk,jk->i', e_tensor, S)


shear_100, P_100 = shear_and_polarization(x, z)
shear_110, P_110 = shear_and_polarization(d110, z)
shear_L110, P_L110 = shear_and_polarization(d110, d110)
shear_L100, P_L100 = shear_and_polarization(x, x)
shear_L111, P_L111 = shear_and_polarization(d111, d111)
P_size = np.linalg.norm(P_110)
assert abs(shear_100 / shear_110 - 1) < 1e-12
assert abs(np.linalg.norm(P_100) / P_size - 1) < 1e-12
assert np.allclose(P_100 / P_size, y, atol=1e-12)
assert np.allclose(P_110 / P_size, d110, atol=1e-12)
assert np.allclose(P_L110 / P_size, z, atol=1e-12)
assert shear_L100 == 0 and np.linalg.norm(P_L100) == 0
assert shear_L111 > 0
assert np.allclose(P_L111 / np.linalg.norm(P_L111), d111, atol=1e-12)


# --- Full Maxwell response, all three components of the electric field ---
def maxwell_shift(n, u, v):
    P = np.einsum('ijk,j,k->i', e_tensor, n, u)
    matrix = I3 - np.outer(n, n) - mu_0 * v**2 * eps * I3
    field = np.linalg.solve(matrix, mu_0 * v**2 * P)
    return -field @ P


v_100, v_110 = np.sqrt(c_100 / rho), np.sqrt(c_110 / rho)
beta = eps * mu_0 * v_100**2
shift_100 = maxwell_shift(x, z, v_100)
shift_110 = maxwell_shift(d110, z, v_110)
softening = -e14**2 * mu_0 * v_100**2 / (1 - beta)
assert abs(shift_100 / softening - 1) < 1e-10
# The matrix is nearly singular (one eigenvalue about 1e-9), so rounding
# of order 1e-16 is magnified to about 1e-7 in this comparison.
assert abs(shift_110 / stiffening - 1) < 1e-5

# --- Worked example ---
f_100, f_110 = v_100 / wavelength, v_110 / wavelength
phi_amplitude = np.max(np.abs(potential_110)) * amplitude
field_amplitude = k_wave * phi_amplitude
assert abs(field_amplitude / ((P_110 @ d110) / eps) - 1) < 1e-9
L100 = solve_wave(x, x)
L110 = solve_wave(d110, d110)
L111 = solve_wave(d111, d111)

print(f"density: {rho:.0f} kg/m^3")
print(f"c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"e14: {e14:.2f} C/m^2")
print(f"relative permittivity: {eps_r:.0f}")
print(f"permittivity eps: {eps:.4e} F/m")
print(f"wavelength: {wavelength*1e6:.1f} um")
print(f"displacement amplitude: {amplitude*1e12:.1f} pm")
print(f"wave number k: {k_wave:.4e} 1/m")
print(f"e14^2/eps: {stiffening/1e9:.4f} GPa")
print(f"K^2 = e14^2/(eps c44): {K2:.5f} (dimensionless)")
print("Displacement along [001], propagation [100] and [110]:")
print(f"total engineering shear [100]: {shear_100:.4e} (dimensionless)")
print(f"total engineering shear [110]: {shear_110:.4e} (dimensionless)")
for name, P in (("[100]", P_100), ("[110]", P_110)):
    print(f"P amplitude vector {name}: "
          f"({P[0]*1e6:.4f}, {P[1]*1e6:.4f}, {P[2]*1e6:.4f}) uC/m^2")
print(f"P amplitude size [100]: {np.linalg.norm(P_100)*1e6:.4f} uC/m^2")
print(f"P amplitude size [110]: {P_size*1e6:.4f} uC/m^2")
print(f"P component along n [100]: {P_100 @ x*1e6:.4f} uC/m^2")
print(f"P component along n [110]: {P_110 @ d110*1e6:.4f} uC/m^2")
print(f"potential amplitude [110]: {phi_amplitude*1e3:.4f} mV")
print(f"electric field amplitude [110]: {field_amplitude/1e3:.3f} kV/m")
print(f"stiffness [100]: {c_100/1e9:.4f} GPa")
print(f"stiffness [110]: {c_110/1e9:.4f} GPa")
print(f"speed [100]: {v_100:.2f} m/s")
print(f"speed [110]: {v_110:.2f} m/s")
print(f"speed difference: {v_110 - v_100:.2f} m/s")
print(f"relative speed increase: {100*(v_110/v_100 - 1):.4f} percent")
print(f"frequency [100]: {f_100/1e9:.5f} GHz")
print(f"frequency [110]: {f_110/1e9:.5f} GHz")
print(f"frequency difference: {(f_110 - f_100)/1e6:.2f} MHz")
print(f"electric share of potential energy [110]: {100*share:.4f} percent")
print("Stiffness added at angle from [100] in the (001) plane:")
for degrees, shift in angle_shifts:
    print(f"  {degrees:.0f} degrees: {abs(shift)/1e9:.4f} GPa")
print("Longitudinal waves, elastic stiffness and piezoelectric addition:")
for name, result in (("[100]", L100), ("[110]", L110), ("[111]", L111)):
    print(f"  {name}: {result[0]/1e9:.4f} GPa, "
          f"{abs(result[1] - result[0])/1e9:.4f} GPa")
print(f"engineering shear, longitudinal [110]: {shear_L110:.4e}")
print(f"eps mu0 v^2 for [100] shear wave: {beta:.4e} (dimensionless)")
print(f"Maxwell stiffness change, [100] shear wave: {shift_100:.4f} Pa")
print(f"same change relative to c44: {shift_100/c44:.4e} (dimensionless)")
print("ALL CHECKS PASSED")
```

Printed output:

```
density: 5000 kg/m^3
c11, c12, c44: 120, 50, 60 GPa
e14: 0.20 C/m^2
relative permittivity: 10
permittivity eps: 8.8542e-11 F/m
wavelength: 1.0 um
displacement amplitude: 1.0 pm
wave number k: 6.2832e+06 1/m
e14^2/eps: 0.4518 GPa
K^2 = e14^2/(eps c44): 0.00753 (dimensionless)
Displacement along [001], propagation [100] and [110]:
total engineering shear [100]: 6.2832e-06 (dimensionless)
total engineering shear [110]: 6.2832e-06 (dimensionless)
P amplitude vector [100]: (0.0000, 1.2566, 0.0000) uC/m^2
P amplitude vector [110]: (0.8886, 0.8886, 0.0000) uC/m^2
P amplitude size [100]: 1.2566 uC/m^2
P amplitude size [110]: 1.2566 uC/m^2
P component along n [100]: 0.0000 uC/m^2
P component along n [110]: 1.2566 uC/m^2
potential amplitude [110]: 2.2588 mV
electric field amplitude [110]: 14.193 kV/m
stiffness [100]: 60.0000 GPa
stiffness [110]: 60.4518 GPa
speed [100]: 3464.10 m/s
speed [110]: 3477.12 m/s
speed difference: 13.02 m/s
relative speed increase: 0.3758 percent
frequency [100]: 3.46410 GHz
frequency [110]: 3.47712 GHz
frequency difference: 13.02 MHz
electric share of potential energy [110]: 0.7473 percent
Stiffness added at angle from [100] in the (001) plane:
  0 degrees: 0.0000 GPa
  15 degrees: 0.1129 GPa
  30 degrees: 0.3388 GPa
  45 degrees: 0.4518 GPa
Longitudinal waves, elastic stiffness and piezoelectric addition:
  [100]: 120.0000 GPa, 0.0000 GPa
  [110]: 145.0000 GPa, 0.0000 GPa
  [111]: 153.3333 GPa, 0.6024 GPa
engineering shear, longitudinal [110]: 6.2832e-06
eps mu0 v^2 for [100] shear wave: 1.3352e-09 (dimensionless)
Maxwell stiffness change, [100] shear wave: -0.6032 Pa
same change relative to c44: -1.0053e-11 (dimensionless)
ALL CHECKS PASSED
```
